# Fermi-Level Pinning and Full-Depth Activation by Negative-U DX Donors

## Part I. Pinning of the Fermi level and the activation energy

### Definitions and conventions

Energies are measured from the conduction-band edge, so a bound state has negative energy. The Fermi level $E_F$ is the chemical potential of the electrons on the same scale. Boltzmann's constant is $k$, the temperature is $T$, and $\beta=1/kT$. Densities are numbers per volume.

A DX donor is a donor atom that can bind two electrons when the surrounding lattice distorts. It has three charge states:

- $D^+$ holds no electron. Its energy is taken as zero and its degeneracy is $g_+$.
- $D^0$ holds one electron. Its energy is $-E_1$ and its degeneracy is $g_0$.
- $DX^-$ holds two electrons and has a relaxed lattice. Its energy is $-2E$ and its degeneracy is $g_-$.

The pair of electrons is therefore bound by $2E$, and $E$ is the binding energy per electron. Each energy includes the lattice relaxation belonging to its charge state.

A charge-transition level is the Fermi level at which two charge states cost the same energy, degeneracies left aside. A state with $N$ electrons costs its own energy minus $NE_F$, because the electrons come from a reservoir at $E_F$. Equal cost of $D^+$ and $DX^-$ means $0=-2E-2E_F$, so the $(+/-)$ level lies at $-E$. In the same way the $(+/0)$ level lies at $-E_1$. Equal cost of $D^0$ and $DX^-$ means $-E_1-E_F=-2E-2E_F$, so the $(0/-)$ level lies at $-E_2$ with

$$E_2=2E-E_1 .$$

This $E_2$ is the binding energy of the second electron. The effective interaction energy $U$ is the energy needed to turn two neutral donors into one $D^+$ and one $DX^-$:

$$U=0+(-2E)-2(-E_1)=2(E_1-E)=E_1-E_2 .$$

If $U<0$, the second electron is bound more strongly than the first, $E_1<E<E_2$, and two neutral donors gain energy by passing an electron from one to the other.

### Assumptions

1. The donor density is $N_D$. There are no other dopants or charged defects, and holes are negligible.
2. The donors are independent: the energies above do not depend on the charges of neighbouring donors.
3. Electrons, band and donors are in thermal equilibrium.
4. The band is parabolic with density-of-states mass $m$, and it is nondegenerate, which means that Boltzmann statistics hold for the free electrons.
5. $E$ and $E_1$ do not depend on temperature, and $E>0$.

Part II relaxes several of these. The sign of $U$ is left open in the lemmas, so that its role can be seen.

### Lemma 1 (occupation of the donors)

Let $N_+$, $N_0$ and $N_-$ be the densities of $D^+$, $D^0$ and $DX^-$. Define

$$E_{\rm pin}=-E-\frac{kT}{2}\ln\frac{g_-}{g_+},\qquad x=e^{\beta(E_F-E_{\rm pin})},\qquad a=\frac{g_0}{\sqrt{g_+g_-}}\,e^{\beta U/2}.$$

Then $N_-/N_+=x^2$ and $N_0/N_+=ax$.

*Proof.* In the grand-canonical ensemble a state of energy $\varepsilon$ with $N$ electrons and degeneracy $g$ has weight $g\,e^{-\beta(\varepsilon-NE_F)}$. The three weights are $g_+$, $g_0e^{\beta(E_F+E_1)}$ and $g_-e^{2\beta(E_F+E)}$. The definition of $E_{\rm pin}$ gives

$$e^{\beta(E_{\rm pin}+E)}=\sqrt{g_+/g_-}.$$

With $E_F+E=(E_F-E_{\rm pin})+(E_{\rm pin}+E)$, the first ratio is

$$\frac{N_-}{N_+}=\frac{g_-}{g_+}\,x^2\,\frac{g_+}{g_-}=x^2 .$$

For the second, write $E_F+E_1=(E_F-E_{\rm pin})+(E_{\rm pin}+E)+(E_1-E)$ and use $E_1-E=U/2$:

$$\frac{N_0}{N_+}=\frac{g_0}{g_+}\,x\,\sqrt{\frac{g_+}{g_-}}\;e^{\beta U/2}=ax .\qquad\blacksquare$$

Thus $E_{\rm pin}$ is the Fermi level at which $D^+$ and $DX^-$ are equally numerous. It differs from the $(+/-)$ level by a term of order $kT$, since a state of higher degeneracy is favoured by entropy.

### Lemma 2 (free electrons)

The free-electron density is $n=n_1x$, where

$$n_1=N_c\sqrt{\frac{g_+}{g_-}}\;e^{-\beta E},\qquad N_c=2\left(\frac{mkT}{2\pi\hbar^2}\right)^{3/2}.$$

*Proof.* The density of states of a parabolic band with two spin directions is $\frac{1}{2\pi^2}(2m/\hbar^2)^{3/2}\sqrt{\varepsilon}$. The Boltzmann occupation is $e^{-\beta(\varepsilon-E_F)}$, and $\int_0^\infty\sqrt{\varepsilon}\,e^{-\beta\varepsilon}d\varepsilon=\frac{\sqrt\pi}{2}(kT)^{3/2}$. Hence

$$n=\frac{1}{4\pi^{3/2}}\left(\frac{2mkT}{\hbar^2}\right)^{3/2}e^{\beta E_F}=N_c\,e^{\beta E_F}.$$

The last equality holds because $2/(4\pi)^{3/2}=1/(4\pi^{3/2})$. Finally $e^{\beta E_F}=x\,e^{\beta E_{\rm pin}}=x\sqrt{g_+/g_-}\,e^{-\beta E}$. $\blacksquare$

### Lemma 3 (neutrality)

The value of $x$ is the unique positive solution of

$$n_1x=N_D\,\frac{1-x^2}{1+ax+x^2},$$

and it lies between 0 and 1.

*Proof.* Negative charge is carried by free electrons and $DX^-$, positive charge by $D^+$, so $n+N_-=N_+$. Lemma 1 and $N_++N_0+N_-=N_D$ give $N_+=N_D/(1+ax+x^2)$. Inserting this and $N_-=x^2N_+$ in $n=N_+-N_-$ gives the equation. Its left side is positive, so $x<1$. On $0<x<1$ the left side rises from zero. The right side falls from $N_D$ to zero, since its numerator falls and its denominator rises. The two sides therefore cross once. $\blacksquare$

### Theorem

Let

$$\eta=\frac{(2+a)\,n_1}{2N_D}<1 .$$

**(a)** The departure from the pinned state obeys

$$\eta(1-\eta)^2<1-x<\eta .$$

Hence $n_1(1-\eta)<n<n_1$, and $E_F$ lies below $E_{\rm pin}$ by less than $kT\ln[1/(1-\eta)]$. For $\eta\ll1$, to leading order,

$$n=N_c\sqrt{\frac{g_+}{g_-}}\,e^{-E/kT},\qquad E_F=-E-\frac{kT}{2}\ln\frac{g_-}{g_+}.$$

**(b)** The activation energy of $n/T^{3/2}$ at fixed $N_D$, defined as $\mathcal E=-d\ln(nT^{-3/2})/d\beta$, obeys

$$|\mathcal E-E|<2\eta\left(E+\tfrac32kT+\tfrac12|U|\right).$$

It tends to the full depth $E$ of the $(+/-)$ level as $\eta\to0$.

### Proof of (a)

Write $1-x^2=(1-x)(1+x)$ in Lemma 3 and solve for the first factor:

$$1-x=\frac{n_1}{N_D}\,h(x),\qquad h(x)=\frac{x}{1+x}\,(1+ax+x^2).$$

Both factors of $h$ increase with $x$, so $h(x)<h(1)=(2+a)/2$ for $x<1$. This gives $1-x<\eta$.

For the lower bound, $(1-x)^2\ge0$ means $1+x^2\ge2x$, so $1+ax+x^2\ge(2+a)x$. Also $x/(1+x)\geq x/2$, because $1+x\le2$. Together $h(x)\ge x^2h(1)$, so $1-x\ge\eta x^2$. Since $x>1-\eta$, the right side exceeds $\eta(1-\eta)^2$. The statements about $n$ and $E_F$ follow from $n=n_1x$ and $E_F=E_{\rm pin}+kT\ln x$. $\blacksquare$

The number $\eta$ has a simple meaning. The mean charge per donor, in units of the elementary charge, is $q=(1-x^2)/(1+ax+x^2)$. At $x=1$ its derivative is $dq/d\ln x=-2/(2+a)$. The donors must supply a mean charge of about $n_1/N_D$ to balance the free electrons, and the Fermi level must move down by $kT\eta$ to obtain it. Pinning is good when this charge is small compared with what the donors yield for a shift of $kT$.

### Proof of (b)

Rearrange Lemma 3 as

$$F(x,a)=\frac{x(1+ax+x^2)}{1-x^2}=\frac{N_D}{n_1}.$$

Take the logarithm and differentiate with respect to $\beta$ at fixed $N_D$. On the right, $N_c\propto\beta^{-3/2}$, so $-d\ln n_1/d\beta=E+\frac32kT$. On the left both $x$ and $a$ vary. The first contributes $L\,d\ln x/d\beta$ with

$$L=\frac{\partial\ln F}{\partial\ln x}=1+\frac{ax+2x^2}{1+ax+x^2}+\frac{2x^2}{1-x^2}.$$

The second contributes $\frac{x}{1+ax+x^2}\frac{da}{d\beta}$. Since $da/d\beta=aU/2$, this is $p_0U/2$, where $p_0=ax/(1+ax+x^2)$ is the neutral fraction. Therefore

$$\frac{d\ln x}{d\beta}=\frac{1}{L}\left(E+\tfrac32kT-\tfrac12p_0U\right).$$

Now $\ln n=\ln n_1+\ln x$. The factor $T^{-3/2}$ in the definition of $\mathcal E$ removes the term $\frac32kT$ that comes from $n_1$, so

$$\mathcal E=E-\frac1L\left(E+\tfrac32kT-\tfrac12p_0U\right).$$

The middle term of $L$ is positive, so $L>(1+x^2)/(1-x^2)$ and

$$\frac1L<\frac{(1-x)(1+x)}{1+x^2}<2(1-x)<2\eta .$$

With $0\le p_0\le1$ the stated bound follows. $\blacksquare$

### Remark: why the depth is not halved

For the reaction $D^++2e^-\rightleftharpoons DX^-$, Lemmas 1 and 2 give the law of mass action $n^2=n_1^2\,N_-/N_+$. The pair energy appears in $n_1^2\propto e^{-2E/kT}$. Neutrality makes $N_-$ and $N_+$ nearly equal when $n\ll N_D$ and the charged donors are numerous, so the square root leaves $e^{-E/kT}$. Half of the pair's binding energy is the full depth per electron. A plot of $\ln(n/T^{3/2})$ against $1/kT$ therefore gives the depth of the $(+/-)$ level directly.

### Remark: the role of the sign of U

The condition $\eta\ll1$ contains two densities. One is $n_1$; the other is

$$a\,n_1=\frac{g_0}{g_-}\,N_c\,e^{-\beta(E-U/2)}=\frac{g_0}{g_-}\,N_c\,e^{-\beta E_2},$$

because $E-U/2=2E-E_1=E_2$. Both must be small compared with $2N_D$, up to the factor 2 in front of $n_1$.

If $U<0$, then $a<g_0/\sqrt{g_+g_-}$, a number of order one, and $n_1\ll N_D$ suffices. If $U>0$, then $a$ grows on cooling, and the second density is the more demanding one once $a>2$. It still vanishes on cooling as long as $E_2>0$. Given $n_1\ll N_D$, negative $U$ is thus sufficient for the full-depth law and not necessary. What it adds is a high density of charged donors. At $x=1$ their fraction is $2/(2+a)$, which tends to one on cooling for $U<0$ and to zero for $U>0$.

### Corollary (passage to exhaustion)

Let neutral donors be absent, $a=0$. Then

$$-\frac{d\ln n}{d\beta}=s\left(E+\tfrac32kT\right),\qquad s=\frac{4x^2}{1+4x^2-x^4}.$$

*Proof.* With $a=0$ the last two terms of $L$ add up to

$$\frac{2x^2}{1+x^2}+\frac{2x^2}{1-x^2}=\frac{4x^2}{1-x^4}.$$

Since $p_0=0$, the share is $s=1-1/L$, which gives the stated fraction. $\blacksquare$

The share $s$ falls from one in the pinned state to zero when all donors are ionised. It has no plateau at one half. Put $y=x^2$, so that $s=4/(1/y+4-y)$. Then $s=\frac12$ requires $y^2+4y-1=0$, or $y=\sqrt5-2$. At that point

$$\frac{n}{N_D}=\frac{1-y}{1+y}=\frac{\sqrt5-1}{2}\approx0.62 ,$$

so most of the donors' electrons are already free. The rate of change there follows from $ds/d\ln x=\frac{s^2}{2}(1/y+y)=\sqrt5/4$ and $d\ln x/d\ln n_1=-1/L=-\frac12$. The product is $ds/d\ln n_1=-\sqrt5/8\approx-0.28$. The share thus passes through one half with a finite slope, so there is no half-depth regime. The crossover still has some width: for the parameters of the worked example in Part II with neutral donors left out, $s$ falls from 0.6 to 0.4 between about 1050 and 1260 K, so a fit over a short interval there can return a value near one half.

## Part II. Comparison, other charges and a worked example

### Symbols and results taken from Part I

Energies are measured from the conduction-band edge and $\beta=1/kT$. The donor states $D^+$, $D^0$, $DX^-$ have energies $0,-E_1,-2E$ and degeneracies $g_+,g_0,g_-$. Their densities are $N_+,N_0,N_-$, with sum $N_D$. The interaction energy is $U=2(E_1-E)$, and the second electron is bound by $E_2=2E-E_1$. With

$$E_{\rm pin}=-E-\frac{kT}{2}\ln\frac{g_-}{g_+},\quad n_1=N_c\sqrt{\frac{g_+}{g_-}}e^{-\beta E},\quad a=\frac{g_0}{\sqrt{g_+g_-}}e^{\beta U/2},$$

and $x=e^{\beta(E_F-E_{\rm pin})}$, the populations obey $N_-/N_+=x^2$ and $N_0/N_+=ax$, and the free-electron density is $n=n_1x=N_ce^{\beta E_F}$. Without other dopants, $1-x$ is to leading order $\eta=(2+a)n_1/(2N_D)$. For $\eta\ll1$ the Fermi level is pinned at $E_{\rm pin}$, and $n/T^{3/2}$ is activated by $E$.

### Proposition 1 (an ordinary donor)

Let a donor have only the states $D^+$ and $D^0$. Without other dopants and for $n\ll N_D$,

$$n=\sqrt{KN_D},\qquad K=\frac{g_+}{g_0}N_c\,e^{-\beta E_1},$$

so $n/T^{3/4}$ is activated by $E_1/2$.

*Proof.* The grand-canonical weights give $N_0/N_+=(g_0/g_+)e^{\beta(E_F+E_1)}=n/K$. Each free electron leaves one $D^+$ behind, so $N_+=n$ and $N_0=N_D-n$. Hence $n^2=K(N_D-n)$, and the result follows for $n\ll N_D$. Since $N_c\propto T^{3/2}$, its square root supplies $T^{3/4}$. $\blacksquare$

The halving arises because the density of empty donors equals $n$ itself and falls on cooling. In the DX case the empty donors stay at about half of $N_D$ when neutrals are few, because each one is matched by a $DX^-$. The two cases also differ in their dependence on doping: $n$ grows as $\sqrt{N_D}$ for the ordinary donor and does not depend on $N_D$ in the pinned state.

### Proposition 2 (acceptors)

Let ionised acceptors of density $N_A<N_D$ be present, and let $n$ be negligible beside $N_A$ and $N_D-N_A$, and let the neutral density $N_0$ be negligible beside $N_D-N_A$. Then

$$n=n_1\sqrt{\frac{N_D-N_A}{N_D+N_A}},$$

and the activation energy of $n/T^{3/2}$ is still $E$.

*Proof.* Neutrality is $N_+-N_-=N_A$ and the donor sum is $N_++N_-=N_D$. Adding and subtracting gives $N_\pm=(N_D\pm N_A)/2$. Then $x^2=N_-/N_+$ gives the square root, which does not depend on temperature. $\blacksquare$

For the ordinary donor, $N_+=N_A$ under the corresponding conditions, and $n=K(N_D-N_A)/N_A$. Once $n\ll N_A$, acceptors thus change its activation energy from $E_1/2$, for $n/T^{3/4}$, to $E_1$, for $n/T^{3/2}$; weaker compensation gives values in between. The DX donor needs no acceptors for the full value, since $DX^-$ supplies the compensating negative charge. A full-depth slope alone therefore does not prove that foreign acceptors are present.

### Proposition 3 (a level that moves with temperature)

If $E=E_0-\alpha T$ with constant $\alpha$, the pinned density is

$$n=e^{\alpha/k}\,N_c\sqrt{g_+/g_-}\,e^{-E_0/kT}.$$

*Proof.* Insert $E$ in $e^{-E/kT}$; the term linear in $T$ gives the constant factor $e^{\alpha/k}$. $\blacksquare$

The slope then gives $E_0$, the depth extrapolated linearly to zero temperature, and not the depth at the temperature of measurement.

### Worked example

The parameters are rough values in the regime of silicon in AlN: $m=0.30$ electron masses, relative permittivity $\epsilon=9$, $E=0.25$ eV and $N_D=10^{18}$ cm$^{-3}$. The degeneracies are $g_+=1$, $g_0=2$ for spin, and $g_-=4$ for a distortion along any of four bonds treated as equivalent. The neutral state is taken as hydrogenic:

$$E_1=13.6\ \text{eV}\times\frac{0.30}{9^2}=0.050\ \text{eV},\qquad U=2(0.050-0.250)=-0.40\ \text{eV}.$$

At 300 K, $kT=0.02585$ eV and $N_c=4.12\times10^{18}$ cm$^{-3}$. The pinned density is

$$n_1=4.12\times10^{18}\times\tfrac12\times e^{-0.25/0.02585}=1.30\times10^{14}\ \text{cm}^{-3}.$$

The neutral weight is $a=e^{-0.3992/(2\times0.02585)}=4.4\times10^{-4}$, so $\eta=1.3\times10^{-4}$. The pinned Fermi level is $-0.250-\frac12(0.02585)\ln4=-0.268$ eV. About half of the donors are $D^+$, half are $DX^-$, and a fraction $2\times10^{-4}$ is neutral.

The table gives a numerical solution of neutrality with all three donor states and Fermi-Dirac filling of the band. The band integral was done by the trapezoidal rule, the Fermi level was found by a bracketing root search, and the slopes by central differences. The last column is $-d\ln n/d\beta$ divided by $E+\frac32kT$.

| $T$ (K) | $n_1$ (cm$^{-3}$) | $n$ (cm$^{-3}$) | $E_F$ (eV) | $E_{\rm pin}$ (eV) | share |
|---|---|---|---|---|---|
| 300 | 1.30e14 | 1.30e14 | −0.268 | −0.268 | 1.000 |
| 400 | 2.25e15 | 2.24e15 | −0.274 | −0.274 | 0.998 |
| 500 | 1.34e16 | 1.32e16 | −0.280 | −0.280 | 0.986 |
| 700 | 1.16e17 | 1.04e17 | −0.298 | −0.292 | 0.900 |
| 1000 | 6.90e17 | 4.25e17 | −0.351 | −0.310 | 0.637 |

Between 300 and 500 K, $n/T^{3/2}$ has a two-point activation energy of 0.249 eV. The missing 1 meV comes from $\ln x$, which reaches $-0.0133$ at 500 K; divided by the change of $1/kT$, 15.5 eV$^{-1}$, it gives 0.9 meV. At 1000 K the free-electron density is $0.43N_D$, so $\eta$ is no longer small, and the pinned formula overestimates $n$ by about 60 % of the true model density. The hot rows count only the ground state of $D^0$. Adding the first excited hydrogenic shell, eightfold and bound by $E_1/4$, lowers $n$ at 1000 K by about 4 % and the share to 0.60; at 700 K the share becomes 0.895.

At 300 K, raising $N_D$ from $10^{17}$ to $10^{19}$ cm$^{-3}$ with all else fixed changes $n$ from $1.300\times10^{14}$ to $1.301\times10^{14}$ cm$^{-3}$. This holds for independent donors only. At $10^{19}$ cm$^{-3}$ the hydrogenic radius of 1.6 nm gives $N_D^{1/3}a_B=0.34$, above the Mott value of about 0.26, and the Coulomb scale $\Delta$ estimated below grows from 7 to about 70 meV over this range of doping. An ordinary donor with $E_1=0.25$ eV and $N_D=10^{18}$ cm$^{-3}$ gives $1.13\times10^{16}$ cm$^{-3}$, which is 87 times the DX value. Its $n/T^{3/4}$ is activated by 0.124 eV, close to half the depth.

A donor with positive $U$ shows that the sign is not decisive. Keep $E=0.25$ eV but set $E_1=0.30$ eV, so $E_2=0.20$ eV and $U=0.10$ eV. The numerical activation energy of $n/T^{3/2}$ at 300 K is again 0.250 eV.

### Limits of the model in this example

**Coulomb forces between donors.** The model treats the donors as independent, although most of them are charged. Let a local electrostatic potential $\phi$ act on a donor that is either $D^+$ or $DX^-$ with equal weight at $\phi=0$. With $e$ the elementary charge, its mean charge becomes $-e\tanh(e\phi/kT)$, or $-e^2\phi/kT$ for small $\phi$. The donor charges thus screen like $N_D$ mobile unit charges. Poisson's equation becomes $\nabla^2\phi=\phi/\lambda^2$ away from the source, with

$$\lambda=\sqrt{\frac{\epsilon\epsilon_0kT}{e^2N_D}}=3.6\ \text{nm}$$

at 300 K. Around a point charge $e$ the potential is $\phi=e\,e^{-r/\lambda}/(4\pi\epsilon\epsilon_0r)$. Subtracting the unscreened potential and letting $r\to0$ leaves $-e/(4\pi\epsilon\epsilon_0\lambda)$. Building up the charge gradually gives a factor one half, so the free energy falls by

$$\Delta=\frac{e^2}{8\pi\epsilon\epsilon_0\lambda}=22\ \text{meV}.$$

$D^+$ and $DX^-$ are lowered equally, so their mutual level does not move. A free electron treated as a point charge is lowered too, which reduces the effective depth to $E-\Delta$. The density would rise by $e^{\Delta/kT}=2.4$. Since $\Delta\propto T^{-1/2}$, the product $\beta\Delta$ varies as $\beta^{3/2}$, and the activation energy would fall by $\frac32\Delta$, about 33 meV.

The lowering $\Delta$ also grows as $\sqrt{N_D}$, so Coulomb forces can make $n$ rise with doping, which the model of independent donors leaves out. These figures are scales and not corrections to apply. The sphere holding one donor has a radius of 6.2 nm, larger than $\lambda$, and the Coulomb energy at that distance equals $1.0\,kT$, so the small-potential step is not justified. The electron's thermal wavelength, $h/\sqrt{2\pi mkT}=7.9$ nm, also exceeds $\lambda$, so it is not a point charge on this scale.

**Temperature shift of the level.** For an assumed $\alpha=0.10$ meV/K and the same depth of 0.25 eV at 300 K, Proposition 3 gives a slope of 0.28 eV and a prefactor larger by 3.2. The density at 300 K itself is unchanged.

**Band shape and filling.** At 1000 K, Fermi-Dirac statistics lower the density by 0.6 % relative to the Boltzmann value at the same Fermi level. If one of the three principal masses is 10 % larger, $N_c$ grows by $\sqrt{1.1}$, or 5 %.

**Slow equilibration.** Changing the charge state requires a lattice rearrangement, which may have to cross a barrier $W$. For a simple rate $\nu e^{-W/kT}$ with an assumed $\nu=10^{13}$ s$^{-1}$, relaxation takes one second when $W=kT\ln10^{13}=0.77$ eV at 300 K. A higher barrier makes it slower. This limiting barrier is proportional to $T$, so a donor that equilibrates at room temperature may fail to do so on cooling. The measured density then depends on the sample's thermal and optical history, and the theorem does not apply.

### Relation to silicon-doped AlN

Silicon is a donor of practical interest in AlN and aluminium-rich AlGaN, and activation energies of a few tenths of an electronvolt are the rough scale in AlN. The chosen depth and doping lie in that regime. That the deep state is a DX state in equilibrium is a premise of the example, not something the computed slope proves. The four-bond degeneracy is approximate, because in wurtzite one bond direction differs from the other three; replacing $g_-=4$ by 1 would double $n_1$.

Real layers can break the assumption of no other charged centres, since native defects, carbon and dislocations can take up electrons. With $N_A=10^{17}$ cm$^{-3}$ in the example, Proposition 2 gives a factor $\sqrt{0.9/1.1}=0.90$ in $n$ and a Fermi-level shift of $-2.6$ meV, while the activation energy stays at 0.250 eV. With $N_A=0.9N_D$ the factor is $\sqrt{0.1/1.9}=0.23$. If $N_A$ exceeds $N_D$, the donors cannot balance the acceptors and this pinning is lost.

For a device layer the consequence is conditional. If the donors are in equilibrium, $\eta\ll1$, neutral donors and acceptors are few, and the effective depth, Coulomb lowering included, does not change with doping, then adding silicon hardly raises the free-electron density. It does raise the density of charged centres, which is close to $N_D$ and not to $n$. Within this model, ways to obtain more free electrons then include a shallower $(+/-)$ level, for instance through a change of alloy composition, or a higher temperature.
